\subsection*{Problem}

\textbf{Lecturer.} We model a coherent NiSi$_2$/Si(111) contact by the electron potential energy $V(z)$, averaged over the common in-plane cell. Energies count upward, and $z$ runs from the silicide into the silicon:
\begin{equation}
V(z)=\begin{cases}
-U_M\sin^2(\pi z/a_M), & -Na_M\le z\le 0,\\
-U_I\sin^2(\pi z/d), & 0<z<d,\\
-U_S\sin^2[\pi(z-d)/a_S], & d\le z\le d+Na_S.
\end{cases}
\end{equation}
The first and last lines are the bulk-like stretches, and the middle line is the perturbed interface region. All parameters of this profile are assumed:
\begin{itemize}
\item periods along the normal: $a_M=0.31$ nm and $a_S=0.314$ nm;
\item interface region: $d=0.25$ nm;
\item depths: $U_M=16$ eV, $U_I=6$ eV and $U_S=12$ eV;
\item length of each bulk-like stretch: $N=4$ periods.
\end{itemize}
Assume further that the Fermi level lies $\kappa_M=7.6$ eV above the mean potential of the bulk silicide, and the valence band edge $\kappa_V=5.2$ eV above the mean potential of bulk silicon. For the silicon gap take $E_g=1.12$ eV at 300 K (compiled value, Wing 2021).

Average $V$ over a window $a_M$ and then over a window $a_S$. Find (a) where the result is constant, (b) the potential step, (c) the p-type and n-type barriers, and (d) the spread in the p-type barrier if the second average is left out.

\subsection*{Solution}

\textbf{Student.} I object to the periods already. Stacking along [111] in silicon repeats after three bilayers. Shouldn't the window be three times as long?

\textbf{Lecturer.} Take the diamond structure with cubic edge $a$. The lattice vector $(a/2)(1,1,0)$ has the component $a/\sqrt3$ along [111], a third of the stacking repeat $\sqrt3\,a$. Translation by this vector maps the crystal onto itself, and its lateral part drops out of an in-plane average. So $V$ repeats after one bilayer.

\textbf{Student.} Fine. But two averages in a row must smear the step. How can you recover all of it?

\textbf{Lecturer.} Write the double average out:
\begin{equation}
\bar V(z)=\frac{1}{a_Ma_S}\int_{-a_S/2}^{a_S/2}\!dt\int_{-a_M/2}^{a_M/2}\!du\;V(z+t+u).
\end{equation}
The argument $z+t+u$ stays within a distance
\begin{equation}
L=\frac{a_M+a_S}{2}=0.312\ \mathrm{nm}
\end{equation}
of $z$. If that whole range lies in the silicide stretch, $V$ equals its mean $V_M$ plus a function of period $a_M$ and zero mean. The $u$ integral covers one full period, so that function integrates to zero and $\bar V=V_M$. In the silicon stretch, do the $t$ integral first. It covers one full period $a_S$, and $\bar V=V_S$. The order may be exchanged because $V$ is continuous on the range.

\textbf{Student.} So the smearing is confined to a finite strip?

\textbf{Lecturer.} Yes, and that answers (a). The plateaus are
\begin{equation}
-Na_M+L\le z\le -L,\qquad d+L\le z\le d+Na_S-L .
\end{equation}
They start at $z=-0.312$ nm and $z=0.562$ nm, a distance $L$ from the edges of the interface region. Their lengths are $Na_M-2L=0.616$ nm and $Na_S-2L=0.632$ nm.

\textbf{Student.} Would two periods on each side do?

\textbf{Lecturer.} Not in the silicide. There $2a_M-2L=a_M-a_S$, which is negative for our periods, so no window fits inside the stretch.

\textbf{Student.} And the step?

\textbf{Lecturer.} The mean of $\sin^2$ over a period is $1/2$, so
\begin{equation}
V_M=-\frac{U_M}{2}=-8\ \mathrm{eV},\qquad V_S=-\frac{U_S}{2}=-6\ \mathrm{eV},
\end{equation}
\begin{equation}
\Delta V=V_S-V_M=\frac{U_M-U_S}{2}=2\ \mathrm{eV}.
\end{equation}
That is (b): the difference of the plateaus is the full difference of the bulk means.

For (c), put both levels on the common energy scale: $E_F=V_M+\kappa_M$ and $E_V=V_S+\kappa_V$. With the p-type barrier defined as $\Phi_p=E_F-E_V$ and the n-type barrier as $\Phi_n=E_V+E_g-E_F$,
\begin{equation}
\Phi_p=\kappa_M-\kappa_V-\Delta V=(7.6-5.2-2)\ \mathrm{eV}=0.400\ \mathrm{eV},
\end{equation}
\begin{equation}
\Phi_n=E_g-\Phi_p=(1.12-0.400)\ \mathrm{eV}=0.720\ \mathrm{eV}.
\end{equation}
These barriers belong to the model, since they rest on its assumed parameters.

\textbf{Student.} The contact is lattice-matched and your periods are nearly equal. I'd average once, over $a_M$, and stop.

\textbf{Lecturer.} Matching fixes the in-plane cell, and here the normal periods differ. Let's do your single average in the silicon stretch. Use $-U_S\sin^2\theta=-U_S/2+(U_S/2)\cos2\theta$ and integrate the cosine over a window $a_M$:
\begin{equation}
\frac{1}{a_M}\int_{-a_M/2}^{a_M/2}V(z+u)\,du=V_S+\rho\,\cos\frac{2\pi(z-d)}{a_S},
\end{equation}
\begin{equation}
\rho=\frac{U_S}{2}\,\frac{\sin(\pi a_M/a_S)}{\pi a_M/a_S}=77.4\ \mathrm{meV}.
\end{equation}
The silicide side is flat after this one average, but the silicon reading swings by $\pm\rho$. Your $\Phi_p$ then lies anywhere between 0.323 eV and 0.477 eV, depending on where you read. The spread asked for in (d) is $2\rho=155$ meV. For $a_M=a_S$ the sine vanishes, and then one average would be enough.

\textbf{Student.} All right, two averages. But why wait for the full distance $L$? I'll read the silicide level at $z=-L/2$.

\textbf{Lecturer.} Then your window reaches into the interface region. Collect all pairs with $t+u=x$. For $a_M<a_S$ the double average has the weight
\begin{equation}
w(x)=\frac{\min(a_M,\;L-|x|)}{a_Ma_S},\qquad |x|\le L .
\end{equation}
At $z=-L/2$, compare $V$ with the silicide form continued past $z=0$. They differ for $0<s<L/2$, where $s$ is the position and $x=s+L/2$. Since $L/2<d$, this range lies in the interface region, and $x>(a_S-a_M)/2$ selects the sloping part of $w$:
\begin{equation}
\bar V(-L/2)-V_M=\int_0^{L/2}\!\frac{L/2-s}{a_Ma_S}\left[U_M\sin^2\frac{\pi s}{a_M}-U_I\sin^2\frac{\pi s}{d}\right]ds=0.308\ \mathrm{eV}.
\end{equation}
You'd read $V_M$ too high by this amount, and $\Phi_p$ would come out too large by the same amount.

\textbf{Student.} One last objection. You made the stretches perfectly periodic by decree. Suppose they aren't.

\textbf{Lecturer.} Suppose $V$ departs from the periodic bulk form by at most $\eta$ anywhere in the window. The weight $w$ is nonnegative and has unit area, so
\begin{equation}
\left|\int_{-L}^{L}w(x)\,\delta V(z+x)\,dx\right|\le\eta\int_{-L}^{L}w(x)\,dx=\eta .
\end{equation}
Each level is then off by at most $\eta$. The step is off by at most $2\eta$, and so is $\Phi_p$ at fixed $\kappa_M$ and $\kappa_V$. With $\eta=0$, the premise of our profile, the plateaus are exact.